# Second-order substitution energy and pair interactions of a Si-Ge virtual crystal: a numerical check

```python
"""
Second-order substitution energy of a Si-Ge virtual crystal (LDA, plane waves).
Site variable s = +1 is Ge, s = -1 is Si, s = 0 is the virtual atom.
Every site carries the local part and separable projectors of BOTH species:
  V(s) = sum_i [ (1-s_i)/2 V_Si,i + (1+s_i)/2 V_Ge,i ],  D = (V_Ge - V_Si)/2
Result under test:
  E(s) = E0 + E1 sum_i s_i + 1/2 sum_ij C_ij s_i s_j + ...,
  C_ij = Tr[D_i d(rho)/d(s_j)], pair interaction J_ij = C_ij for i != j.
C is found by self-consistent linear response at wave vector q in the two-atom
cell and compared with finite differences of total energies.
Hartree atomic units inside; A and B are the two diamond sublattices.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.interpolate import CubicSpline
from scipy.special import erf, erfc, gamma, spherical_jn
from scipy.constants import physical_constants as pc
from pyscf.pbc.gto import pseudo
from pyscf.dft import libxc

PI = np.pi
MEV = pc['Hartree energy in eV'][0] * 1e3
BOHR = pc['Bohr radius'][0] * 1e10
KB_MEV = pc['Boltzmann constant in eV/K'][0] * 1e3
SI, GE = pseudo.load('gth-pade', 'Si'), pseudo.load('gth-pade', 'Ge')
assert sum(SI[0]) == 4 and sum(GE[0]) == 4

x_gl, w_gl = np.polynomial.legendre.leggauss(120)
RAD, WRAD = 5 * (x_gl + 1), 5 * w_gl          # radial quadrature, 0..10 bohr


# ---------- pseudopotentials ----------
def local_form(pp, g):
    """Fourier integral of the local part; the pole at g = 0 is left out."""
    z, r = sum(pp[0]), pp[1]
    x = (g * r)**2
    poly = [1, 3 - x, 15 - 10*x + x*x, 105 - 105*x + 21*x*x - x**3]
    short = (2*PI)**1.5 * r**3 * sum(c*p for c, p in zip(pp[3], poly))
    g2 = np.where(g > 1e-8, g*g, 1.0)
    coul = np.where(g > 1e-8, -4*PI*z*np.exp(-x/2)/g2, 2*PI*z*r*r)
    return coul + np.exp(-x/2) * short


def local_radial(pp, r):
    t = r / pp[1]
    gauss = sum(c * t**(2*i) for i, c in enumerate(pp[3]))
    return -sum(pp[0])/r*erf(t/np.sqrt(2)) + np.exp(-t*t/2)*gauss


TABLES = {}


def radial_tables(pp):
    """Splines of the projectors' spherical Bessel transforms."""
    if id(pp) not in TABLES:
        q = np.linspace(0, 4.6, 369)
        out = []
        for l, (r, n, h) in enumerate(pp[5:]):
            if n == 0:
                continue
            jl = spherical_jn(l, np.outer(q, RAD))
            cols = []
            for i in range(1, n + 1):
                p = l + (4*i - 1)/2
                f = np.sqrt(2)*RAD**(l + 2*i - 2)*np.exp(-(RAD/r)**2/2)
                f = f/(r**p*np.sqrt(gamma(p)))
                assert abs(np.sum(WRAD*RAD**2*f*f) - 1) < 1e-8
                cols.append(4*PI*jl @ (WRAD*RAD**2*f))
            out.append((l, CubicSpline(q, np.array(cols).T),
                        np.array(h, float).reshape(n, n)))
        TABLES[id(pp)] = out
    return TABLES[id(pp)]


def stacked_projectors(kvec, tau, species, vol):
    """Projectors of all species on one site and their block coupling."""
    k = np.linalg.norm(kvec, axis=1)
    x, y, z = (kvec/np.maximum(k, 1e-12)[:, None]).T
    c0, c1, c2 = np.sqrt(1/(4*PI)), np.sqrt(3/(4*PI)), np.sqrt(15/(4*PI))
    ylm = [[c0 + 0*x], [c1*x, c1*y, c1*z],
           [c2*x*y, c2*y*z, c2*z*x, c2*(x*x - y*y)/2,
            c2*(3*z*z - 1)/(2*np.sqrt(3))]]
    cols, blocks = [], []
    for pp, weight in species:
        for l, spline, h in radial_tables(pp):
            f = spline(k)
            for ang in ylm[l]:
                cols.append(ang[:, None]*f)
                blocks.append(weight*h)
    phase = np.exp(-1j*kvec @ tau)[:, None]/np.sqrt(vol)
    return np.hstack(cols)*phase, block_diag(*blocks)


# ---------- plane-wave machinery ----------
def reciprocal(cell):
    return 2*PI*np.linalg.inv(cell).T


def integer_box(lo, hi):
    return np.array(list(product(range(lo, hi), repeat=3)))


BOX = integer_box(-9, 10)
BOX_G = integer_box(-11, 12)
BOX_R = integer_box(-4, 5)


def g_vectors(cell, n, shift=np.zeros(3)):
    axes = [np.fft.fftfreq(i)*i for i in n]
    m = np.stack(np.meshgrid(*axes, indexing='ij'), -1)
    return (m + shift) @ reciprocal(cell)


def local_grid(g, tau, species, vol):
    size = np.linalg.norm(g, axis=-1)
    form = sum(w*local_form(pp, size) for pp, w in species)
    return form*np.exp(-1j*g @ tau)/vol


def plane_waves(cell, k, ecut):
    kv = (BOX + k) @ reciprocal(cell)
    keep = 0.5*np.sum(kv**2, axis=1) < ecut
    return BOX[keep], kv[keep]


def flat_index(d, n):
    d = d % np.array(n)
    return (d[..., 0]*n[1] + d[..., 1])*n[2] + d[..., 2]


def pair_index(m2, m1, n):
    return flat_index(m2[:, None, :] - m1[None, :, :], n)


def to_real(c, m, n):
    box = np.zeros((c.shape[1], int(np.prod(n))), complex)
    box[:, flat_index(m, n)] = c.T
    return np.fft.ifftn(box.reshape((-1,) + tuple(n)), axes=(1, 2, 3))*np.prod(n)


def fixed_part(kv, sites, vol):
    h = np.diag(0.5*np.sum(kv**2, axis=1)).astype(complex)
    for tau, species in sites:
        p, coupling = stacked_projectors(kv, tau, species, vol)
        h += (p @ coupling) @ p.conj().T
    return h


def xc(rho):
    out = libxc.eval_xc('LDA_XC_TETER93', np.maximum(rho, 1e-10).ravel(),
                        spin=0, deriv=2)
    return [np.asarray(a).reshape(rho.shape)
            for a in (out[0], out[1][0], out[2][0])]


def ewald(cell, pos, eta=0.2, z=4.0):
    vol, pos = abs(np.linalg.det(cell)), np.array(pos)
    d = pos[:, None, None] - pos[None, :, None] + (BOX_R @ cell)
    r = np.linalg.norm(d, axis=-1)
    r = np.where(r < 1e-9, 1e9, r)
    g = BOX_G @ reciprocal(cell)
    g = g[np.any(BOX_G != 0, axis=1)]
    g2 = np.sum(g*g, axis=1)
    s2 = abs(np.exp(1j*g @ pos.T).sum(1))**2
    return z*z*(0.5*np.sum(erfc(np.sqrt(eta)*r)/r)
                + 2*PI/vol*np.sum(s2*np.exp(-g2/(4*eta))/g2)
                - len(pos)*np.sqrt(eta/PI) - PI*len(pos)**2/(2*eta*vol))


class Mixer:
    """Anderson mixing of a real field."""
    def __init__(self, beta=0.7):
        self.beta, self.x, self.f = beta, [], []

    def __call__(self, x, f):
        self.x = (self.x + [x.ravel()])[-7:]
        self.f = (self.f + [f.ravel()])[-7:]
        new = self.x[-1] + self.beta*self.f[-1]
        if len(self.x) > 1:
            dx, df = np.diff(self.x, axis=0), np.diff(self.f, axis=0)
            c = np.linalg.lstsq(df.T, self.f[-1], rcond=None)[0]
            new = new - c @ (dx + self.beta*df)
        return new.reshape(x.shape)


def scf(cell, sites, kpts, ecut, n, start=None, tol=1e-6):
    """Self-consistent ground state; k points have equal weights."""
    vol, npt, nocc = abs(np.linalg.det(cell)), int(np.prod(n)), 2*len(sites)
    g = g_vectors(cell, n)
    g2 = np.sum(g*g, axis=-1)
    coul = np.where(g2 > 1e-9, 4*PI/np.where(g2 > 1e-9, g2, 1), 0)
    vloc = sum(local_grid(g, tau, sp, vol) for tau, sp in sites)
    if start is None:
        guess = sum(4*np.exp(-0.7*g2 - 1j*g @ tau) for tau, _ in sites)/vol
        start = np.fft.ifftn(guess).real*npt
    rho, mixer, basis = start, Mixer(), []
    for k in kpts:
        m, kv = plane_waves(cell, np.array(k), ecut)
        basis.append((m, fixed_part(kv, sites, vol), pair_index(m, m, n)))
    for _ in range(40):
        _, vxc, fxc = xc(rho)
        vhxc = coul*np.fft.fftn(rho)/npt + np.fft.fftn(vxc)/npt
        v = vloc + vhxc
        new, band = np.zeros(n), 0.0
        for m, h0, ix in basis:
            e, c = eigh(h0 + v.ravel()[ix], subset_by_index=[0, nocc - 1],
                        overwrite_a=True, check_finite=False)
            u = to_real(c, m, n)
            new += 2/len(kpts)/vol*np.sum(abs(u)**2, axis=0)
            band += 2/len(kpts)*e.sum()
        res = new - rho
        if np.sqrt(vol*np.mean(res**2)) < tol:
            break
        rho = mixer(rho, res)
    else:
        raise RuntimeError('ground state not converged')
    ng = np.fft.fftn(new)/npt
    energy = (band - vol*np.sum(vhxc.conj()*ng).real
              + 0.5*vol*np.sum(coul*abs(ng)**2)
              + vol*np.mean(new*xc(new)[0])
              + ewald(cell, [t for t, _ in sites]))
    return SimpleNamespace(cell=cell, sites=sites, ecut=ecut, n=n, vol=vol,
                           rho=rho, v=v, fxc=fxc, energy=energy)


# ---------- linear response to a change of species ----------
def half_mesh(mesh):
    kept = []
    for i in mesh:
        if tuple((-x) % 4 for x in i) not in kept:
            kept.append(i)
    return kept


def all_states(ref, mesh):
    out = {}
    for i in mesh:
        m, kv = plane_waves(ref.cell, np.array(i)/4, ref.ecut)
        h = fixed_part(kv, ref.sites, ref.vol)
        e, c = eigh(h + ref.v.ravel()[pair_index(m, m, ref.n)],
                    check_finite=False)
        out[i] = (m, kv, e, c)
    return out


def site_mean(ref, states, species):
    """Ground-state expectation value of an operator placed on site A."""
    tau, total, half = ref.sites[0][0], 0.0, half_mesh(states)
    loc = local_grid(g_vectors(ref.cell, ref.n), tau, species, ref.vol)
    for i in half:
        m, kv, _, c = states[i]
        occ = c[:, :4]
        p, h = stacked_projectors(kv, tau, species, ref.vol)
        d = loc.ravel()[pair_index(m, m, ref.n)] @ occ + p @ (h @ (p.conj().T @ occ))
        total += 2/len(half)*np.vdot(occ, d).real
    return total


D_SPECIES = [(SI, -0.5), (GE, 0.5)]


def response(ref, states, q, with_projectors=True):
    """[C_AA(q), C_BA(q)] for q = half reciprocal vectors (entries 0 or 1)."""
    q, n, vol = np.array(q), ref.n, ref.vol
    npt = int(np.prod(n))
    g = g_vectors(ref.cell, n, q/2)
    g2 = np.sum(g*g, axis=-1)
    coul = np.where(g2 > 1e-9, 4*PI/np.where(g2 > 1e-9, g2, 1), 0)
    r = np.meshgrid(*[np.arange(i)/i for i in n], indexing='ij')
    phase = np.exp(1j*PI*sum(a*b for a, b in zip(q, r)))
    local = [local_grid(g, tau, D_SPECIES, vol) for tau, _ in ref.sites]
    half = half_mesh(states)
    w, data = 1/len(half), []
    for i in half:
        m1, k1, e1, c1 = states[i]
        target = np.array(i) + 2*q
        wrapped = tuple(int(t) for t in target % 4)
        m2, k2, e2, c2 = states[wrapped]
        m2 = m2 - (target - np.array(wrapped))//4
        occ, emp_h = c1[:, :4], c2[:, 4:].conj().T
        ix, bare = pair_index(m2, m1, n), []
        for (tau, _), loc in zip(ref.sites, local):
            d = loc.ravel()[ix] @ occ
            if with_projectors:
                p2, h = stacked_projectors(k2, tau, D_SPECIES, vol)
                p1, _ = stacked_projectors(k1, tau, D_SPECIES, vol)
                d = d + p2 @ (h @ (p1.conj().T @ occ))
            bare.append(emp_h @ d)
        gap = e1[None, :4] - e2[4:, None]
        data.append((ix, occ, emp_h, c2[:, 4:], bare, gap, to_real(occ, m1, n), m2))
    n1, mixer = np.zeros(n), Mixer()
    for _ in range(40):
        ind = (coul*np.fft.fftn(n1*phase.conj())
               + np.fft.fftn(ref.fxc*n1*phase.conj()))/npt
        new, c = np.zeros(n), np.zeros(2)
        for ix, occ, emp_h, emp, bare, gap, u, m2 in data:
            x = (bare[0] + emp_h @ (ind.ravel()[ix] @ occ))/gap
            du = to_real(emp @ x, m2, n)
            new += 4*w/vol*(np.sum(u.conj()*du, axis=0)*phase).real
            c += [4*w*np.vdot(b, x).real for b in bare]
        res = new - n1
        if np.sqrt(vol*np.mean(res**2)) < 1e-7:
            return c
        n1 = mixer(n1, res)
    raise RuntimeError('response not converged')


# ---------- the crystal ----------
A_ANG = 5.54
A = A_ANG/BOHR
CELL = A/2*np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
TAU = CELL.sum(0)/4
ECUT, ECUT_HIGH = 5.0, 7.0
QS = list(product((0, 1), repeat=3))
COARSE = [i for i in product(range(4), repeat=3) if all(x % 2 for x in i)]
FINE = [i for i in product(range(4), repeat=3) if sum(i) % 2]


def grid(ecut):
    x = 2*np.sqrt(2*ecut)*np.linalg.norm(CELL[0])/(2*PI) + 0.5
    return (2*(int(x) + 1),)*3


def mixed(s):
    return [(SI, (1 - s)/2), (GE, (1 + s)/2)]


def kpoints(mesh):
    return [np.array(i)/4 for i in half_mesh(mesh)]


def two_atom(s_a, s_b, mesh=COARSE, ecut=ECUT, scale=1.0, start=None, tol=1e-6):
    sites = [(np.zeros(3), mixed(s_a)), (TAU*scale, mixed(s_b))]
    return scf(CELL*scale, sites, kpoints(mesh), ecut/scale**2, grid(ecut),
               start, tol)


def pair_shells(coupling):
    """Distance in units of a -> (mean J, spread); farther images are folded in."""
    bins, images = {}, 2*integer_box(-2, 3)
    for cell_r in QS:
        for row, offset in ((0, np.zeros(3)), (1, TAU)):
            value = sum((-1)**int(np.dot(q, cell_r))*coupling[q][row]
                        for q in QS)/8
            d = np.linalg.norm((images + cell_r) @ CELL - offset, axis=1)/A
            count = np.sum(d < d.min() + 1e-6)
            bins.setdefault(round(float(d.min()), 3), []).append(value/count)
    return {d: (np.mean(v), np.ptp(v)) for d, v in sorted(bins.items())}


# local form factors against radial quadrature (difference of species)
for g in (0.0, 1.0, 3.0):
    diff = local_radial(GE, RAD) - local_radial(SI, RAD)
    quad = 4*PI*np.sum(WRAD*RAD**2*np.sinc(g*RAD/PI)*diff)
    form = local_form(GE, np.array(g)) - local_form(SI, np.array(g))
    assert abs(quad - form) < 1e-6
assert abs(ewald(CELL, [0*TAU, TAU]) - ewald(CELL, [0*TAU, TAU], 0.3)) < 1e-7

# reference crystals and responses
ref = two_atom(0, 0, tol=1e-8)
states = all_states(ref, COARSE)
c_coarse = {q: response(ref, states, q) for q in QS}
c_local = {q: response(ref, states, q, False) for q in QS}
ref_f = two_atom(0, 0, FINE, start=ref.rho, tol=1e-8)
states_f = all_states(ref_f, FINE)
c_fine = {q: response(ref_f, states_f, q) for q in QS}
ref_h = two_atom(0, 0, ecut=ECUT_HIGH, tol=1e-8)
states_h = all_states(ref_h, COARSE)
c_high = {q: response(ref_h, states_h, q) for q in QS}
gap = (min(s[2][4] for s in states_f.values())
       - max(s[2][3] for s in states_f.values()))
assert gap > 0
shells = pair_shells(c_fine)
assert len(shells) == 5 and max(v[1] for v in shells.values()) < 1e-6

# first order and zone-centre coupling against total energies
h = 0.1
e_pp, e_mm, e_pm = [two_atom(a, b, start=ref.rho).energy
                    for a, b in ((h, h), (-h, -h), (h, -h))]
e1 = site_mean(ref, states, D_SPECIES)
e1_fd = (e_pp - e_mm)/(4*h)
assert abs(e1 - e1_fd) < 5e-4
G0, L1 = (0, 0, 0), (1, 0, 0)
cba_fd = -(e_pm - (e_pp + e_mm)/2)/(2*h*h)
assert abs(cba_fd - c_coarse[G0][1]) < 0.01*abs(cba_fd) + 1e-6

# coupling at L against a doubled cell
CELL2 = CELL*np.array([[2], [1], [1]])
AXIS = reciprocal(CELL)[0]/np.linalg.norm(reciprocal(CELL)[0])
RHO2 = np.concatenate([ref.rho, ref.rho], axis=0)


def four_atom(s, u=0.0):
    """Sites A0, B0, A1, B1; u widens the first bilayer, narrows the second."""
    pos = [0*TAU, TAU, CELL[0], CELL[0] + TAU]
    move = [-u, u, u, -u]
    sites = [(p + d*AXIS, mixed(x)) for p, d, x in zip(pos, move, s)]
    n = ref.n
    return scf(CELL2, sites, [(0.5, 0.25, 0.25), (0.5, 0.25, -0.25)], ECUT,
               (2*n[0], n[1], n[2]), RHO2).energy


par = four_atom((h, h, -h, -h)) - 2*ref.energy
anti = four_atom((h, -h, -h, h)) - 2*ref.energy
caa_l_fd, cba_l_fd = (par + anti)/(4*h*h), (par - anti)/(4*h*h)
assert abs(caa_l_fd - c_coarse[L1][0]) < 0.01*abs(caa_l_fd)
assert abs(cba_l_fd - c_coarse[L1][1]) < 0.01*abs(cba_l_fd) + 1e-6

# site term for interpolated radii and strengths, estimated in the virtual crystal


def average_parameters(p, q):
    def pad(m, k):
        out = np.zeros((k, k))
        m = np.array(m, float)
        out[:len(m), :len(m)] = m
        return out
    k = max(len(p[3]), len(q[3]))
    c = [(sum(p[3][i:i+1]) + sum(q[3][i:i+1]))/2 for i in range(k)]
    chans = []
    for l in range(max(len(p), len(q)) - 5):
        have = [t[5 + l] for t in (p, q) if len(t) > 5 + l and t[5 + l][1] > 0]
        if not have:
            chans.append([1.0, 0, []])
            continue
        k = max(t[1] for t in have)
        chans.append([np.mean([t[0] for t in have]), k,
                      sum(pad(t[2], k) for t in have)/2])
    return [p[0], (p[1] + q[1])/2, len(c), c, len(chans)] + chans


AVG = average_parameters(SI, GE)
site_term = site_mean(ref, states, [(SI, 0.5), (GE, 0.5), (AVG, -1.0)])
assert abs(site_term) > 1e-4

# full substitution and neglected effects
pure = {(s, f): two_atom(s, s, scale=f, start=ref.rho).energy
        for s in (-1, 1) for f in (0.99, 1.0, 1.01)}
zb_direct = (two_atom(1, -1, start=ref.rho).energy
             - (pure[1, 1.0] + pure[-1, 1.0])/2)/2
da = 0.01*A
slope = ((pure[1, 1.01] - pure[-1, 1.01])
         - (pure[1, 0.99] - pure[-1, 0.99]))/(2*da)
stiff = sum(pure[s, 1.01] + pure[s, 0.99] - 2*pure[s, 1.0]
            for s in (-1, 1))/(2*da**2)
assert stiff > 0
mismatch, elastic = -slope/stiff, slope**2/(8*stiff)/2
full_par, full_anti = four_atom((1, 1, -1, -1)), four_atom((1, -1, -1, 1))
du = 0.1
e_up, e_dn = four_atom((1, 1, -1, -1), du), four_atom((1, 1, -1, -1), -du)
force = -(e_up - e_dn)/(2*du)
spring = (e_up + e_dn - 2*full_par)/du**2
assert spring > 0
relax = force**2/(2*spring)/4

# ---------- report ----------
onsite = shells[0.0][0]
random_mix = -0.5*(c_fine[G0].sum() - onsite)
print(f"lattice constant a = {A_ANG:.2f} angstrom = {A:.4f} bohr")
print(f"cutoff = {ECUT:.1f} Ha; k points = {len(FINE)}; q points = {len(QS)}")
print(f"coarse mesh for checks = {len(COARSE)} k points")
print(f"smallest gap on the fine mesh = {gap*MEV:.1f} meV")
print(f"E1 response-free mean = {e1:.6f} Ha; finite difference = {e1_fd:.6f} Ha")
print(f"C_BA(Gamma), coarse: response {c_coarse[G0][1]*MEV:.4f} meV,"
      f" total energies {cba_fd*MEV:.4f} meV")
print(f"C_AA(L), coarse: response {c_coarse[L1][0]*MEV:.3f} meV,"
      f" total energies {caa_l_fd*MEV:.3f} meV")
print(f"C_BA(L), coarse: response {c_coarse[L1][1]*MEV:.4f} meV,"
      f" total energies {cba_l_fd*MEV:.4f} meV")
print(f"on-site C_ii, fine mesh = {onsite*MEV:.2f} meV")
print(f"C_AA(Gamma), C_BA(Gamma), fine = {c_fine[G0][0]*MEV:.3f},"
      f" {c_fine[G0][1]*MEV:.3f} meV")
tables = [shells] + [pair_shells(c) for c in (c_coarse, c_high, c_local)]
print("pair interactions J in meV: fine | coarse | coarse 7 Ha | coarse, D local only")
for number, d in enumerate(list(shells)[1:], 1):
    vals = " | ".join(f"{t[d][0]*MEV:.4f}" for t in tables)
    print(f"  shell {number}, distance {d:.3f} a = {d*A_ANG:.3f} angstrom: {vals}")
print(f"largest spread inside a shell, fine = "
      f"{max(v[1] for v in shells.values())*MEV:.1e} meV")
print(f"unlike minus like first-neighbour bond, -2 J1 = "
      f"{-2*shells[0.433][0]*MEV:.4f} meV")
print(f"zincblende energy, second order, fine = {-c_fine[G0][1]*MEV:.3f} meV/atom")
print(f"random alloy energy, second order, fine = {random_mix*MEV:.3f} meV/atom")
print(f"zincblende, coarse: second order {-c_coarse[G0][1]*MEV:.3f},"
      f" full substitution {zb_direct*MEV:.3f} meV/atom")
print(f"[111] layers GeGeSiSi minus GeSiSiGe, coarse: second order "
      f"{c_coarse[L1][1]*MEV:.3f}, full {(full_par-full_anti)/4*MEV:.3f} meV/atom")
print(f"GeGeSiSi minus virtual crystal, coarse: second order "
      f"{c_coarse[L1].sum()/2*MEV:.2f}, full "
      f"{(full_par-2*ref.energy)/4*MEV:.2f} meV/atom")
print(f"site term from interpolated parameters, mean in the virtual crystal = {site_term*MEV:.2f} meV per site")
print(f"GeGeSiSi relaxation, coarse: displacement {force/spring*BOHR:.4f} angstrom,"
      f" energy gain {relax*MEV:.3f} meV/atom")
print(f"Ge minus Si mismatch from slopes at a and mean curvature, sign not established = {mismatch*BOHR:.3f} angstrom")
print(f"elastic energy from this low-cutoff mismatch, far too small for real Si-Ge = {elastic*MEV:.3f} meV/atom")
print(f"thermal energy k_B T at 300 K = {300*KB_MEV:.2f} meV")
print("tests ok")
```

Printed output:

```
lattice constant a = 5.54 angstrom = 10.4691 bohr
cutoff = 5.0 Ha; k points = 32; q points = 8
coarse mesh for checks = 8 k points
smallest gap on the fine mesh = 2402.8 meV
E1 response-free mean = -0.000170 Ha; finite difference = -0.000166 Ha
C_BA(Gamma), coarse: response 7.2214 meV, total energies 7.2231 meV
C_AA(L), coarse: response -267.330 meV, total energies -267.354 meV
C_BA(L), coarse: response 3.4487 meV, total energies 3.4498 meV
on-site C_ii, fine mesh = -267.65 meV
C_AA(Gamma), C_BA(Gamma), fine = -262.510, 7.443 meV
pair interactions J in meV: fine | coarse | coarse 7 Ha | coarse, D local only
  shell 1, distance 0.433 a = 2.399 angstrom: 1.9314 | 1.8452 | 2.0538 | 21.5509
  shell 2, distance 0.707 a = 3.917 angstrom: 0.4140 | 0.4242 | 0.0831 | -0.2689
  shell 3, distance 0.829 a = 4.593 angstrom: -0.0236 | -0.0133 | 0.0443 | 0.0053
  shell 4, distance 1.000 a = 5.540 angstrom: 0.0282 | 0.0223 | 0.0131 | 0.0338
largest spread inside a shell, fine = 1.9e-08 meV
unlike minus like first-neighbour bond, -2 J1 = -3.8627 meV
zincblende energy, second order, fine = -7.443 meV/atom
random alloy energy, second order, fine = -6.290 meV/atom
zincblende, coarse: second order -7.221, full substitution -7.396 meV/atom
[111] layers GeGeSiSi minus GeSiSiGe, coarse: second order 3.449, full 3.556 meV/atom
GeGeSiSi minus virtual crystal, coarse: second order -131.94, full -133.08 meV/atom
site term from interpolated parameters, mean in the virtual crystal = -1238.50 meV per site
GeGeSiSi relaxation, coarse: displacement 0.0152 angstrom, energy gain 1.771 meV/atom
Ge minus Si mismatch from slopes at a and mean curvature, sign not established = -0.021 angstrom
elastic energy from this low-cutoff mismatch, far too small for real Si-Ge = 0.188 meV/atom
thermal energy k_B T at 300 K = 25.85 meV
tests ok
```
